# How good is a truncated k·p interpolation?

**Student:** I want the density of states of ZnO from a coarse mesh. At each mesh point I keep the lowest $N$ states and let a k·p matrix fill in the points between. Why should I trust the energies in between?

**Lecturer:** Because their error has a sign, and near the mesh point it has a formula. First the premises. One electron moves in

$$H=\frac{p^2}{2m_0}+V(\mathbf r),$$

where $V$ is real, bounded, lattice-periodic and local, and $m_0$ is the free-electron mass. Spin-orbit coupling is left out. Write a Bloch function as $e^{i\mathbf k\cdot\mathbf r}u$ with $u$ cell-periodic. Then $u$ is an eigenfunction of

$$H(\mathbf k)=\frac{(\mathbf p+\hbar\mathbf k)^2}{2m_0}+V .$$

Put $\mathbf k=\mathbf k_0+\mathbf q$ and $\boldsymbol\pi=\mathbf p+\hbar\mathbf k_0$. Expanding the square gives

$$H(\mathbf k_0+\mathbf q)=H(\mathbf k_0)+\frac{\hbar}{m_0}\mathbf q\cdot\boldsymbol\pi+\frac{\hbar^2q^2}{2m_0}.$$

**Student:** Where did you use that $V$ is local?

**Lecturer:** In leaving it untouched. A local $V$ commutes with $e^{i\mathbf q\cdot\mathbf r}$. A nonlocal kernel $V(\mathbf r,\mathbf r')$ would become $e^{-i\mathbf q\cdot(\mathbf r-\mathbf r')}V(\mathbf r,\mathbf r')$, which brings further terms in $\mathbf q$.

Now let $H(\mathbf k_0)u_m=E_mu_m$, with the $u_m$ orthonormal over a cell and $E_1\le E_2\le\dots$. Set $\mathbf p_{mn}=\langle u_m|\boldsymbol\pi|u_n\rangle$, which is the momentum matrix element between the Bloch functions at $\mathbf k_0$. Your matrix is

$$K^{(N)}_{mn}(\mathbf q)=\Big(E_m+\frac{\hbar^2q^2}{2m_0}\Big)\delta_{mn}+\frac{\hbar}{m_0}\mathbf q\cdot\mathbf p_{mn},\qquad m,n\le N .$$

Call its ascending eigenvalues $\varepsilon_n^{(N)}$ and the ascending eigenvalues of $H(\mathbf k)$ $E_n(\mathbf k)$. There are three claims.

1. For every $\mathbf k$ and $n\le N$: $E_n(\mathbf k)\le\varepsilon_n^{(N+1)}\le\varepsilon_n^{(N)}$.
2. If $E_n$ is nondegenerate at $\mathbf k_0$, then
$$\varepsilon_n^{(N)}-E_n(\mathbf k)=\Big(\frac{\hbar}{m_0}\Big)^2\sum_{m>N}\frac{|\mathbf q\cdot\mathbf p_{mn}|^2}{E_m-E_n}+O(q^3).$$
3. Let $\hat{\mathbf q}=\mathbf q/q$, and define strengths and the band mass along $\hat{\mathbf q}$ by
$$f_{mn}=\frac{2|\hat{\mathbf q}\cdot\mathbf p_{mn}|^2}{m_0(E_m-E_n)},\qquad \frac1{m_n}=\frac1{\hbar^2}\frac{\partial^2E_n}{\partial q^2}\Big|_{q=0}.$$
The leading error is then
$$\frac{\hbar^2q^2}{2m_0}R_N,\qquad R_N=\sum_{m>N}f_{mn}=1-\frac{m_0}{m_n}-\sum_{m\le N,\,m\ne n}f_{mn}.$$

**Student:** Shouldn't the strengths add up to one?

**Lecturer:** For a band they add up to $1-m_0/m_n$. The error is the part of that sum which your basis has not exhausted. Both derivations will produce it.

## First derivation: trial functions and a power series

**Lecturer:** $K^{(N)}$ is the matrix of $H(\mathbf k)$ in the space spanned by $u_1,\dots,u_N$. With a bounded $V$, $H(\mathbf k)$ is self-adjoint, bounded below, and has a discrete spectrum with a complete set of eigenfunctions.

Take the span of the eigenvectors of $K^{(N)}$ that belong to $\varepsilon_1^{(N)},\dots,\varepsilon_n^{(N)}$. It has dimension $n$. Orthogonality to the first $n-1$ eigenfunctions of $H(\mathbf k)$ imposes $n-1$ linear conditions, so the span contains a unit vector $w$ that meets them all.

**Student:** And what does $w$ buy you?

**Lecturer:** Two estimates of one number. Since $w$ is built from eigenfunctions of $H(\mathbf k)$ numbered $n$ and higher, $\langle w|H(\mathbf k)|w\rangle\ge E_n(\mathbf k)$. Since $w$ is also built from the $n$ lowest eigenvectors of $K^{(N)}$, the same expectation value is at most $\varepsilon_n^{(N)}$. Hence $E_n(\mathbf k)\le\varepsilon_n^{(N)}$.

Repeat the argument with $K^{(N+1)}$ in the place of $H(\mathbf k)$. The smaller space lies inside the larger one, so $\varepsilon_n^{(N+1)}\le\varepsilon_n^{(N)}$. Claim 1 is proved, and $q$ was never taken to be small.

**Student:** That gives me a sign but no size.

**Lecturer:** For the size, set $\mathbf q=t\hat{\mathbf q}$ and $W=(\hbar/m_0)\hat{\mathbf q}\cdot\boldsymbol\pi$. With a bounded $V$ and a nondegenerate $E_n$, the Kato–Rellich theorem makes the level and its eigenfunction analytic in $t$ near zero. Write

$$E_n(\mathbf k)=E_n+tA_1+t^2A_2+\dots,\qquad u=u_n+t\,u'+\dots,\qquad \langle u_n|u'\rangle=0 .$$

The terms of order $t$ in the eigenvalue equation read

$$(H(\mathbf k_0)-E_n)u'=(A_1-W)u_n .$$

Projection on $u_n$ gives $A_1=W_{nn}$. Projection on $u_m$ with $m\ne n$ gives

$$\langle u_m|u'\rangle=-\frac{W_{mn}}{E_m-E_n}.$$

The terms of order $t^2$, projected on $u_n$, give

$$A_2=\frac{\hbar^2}{2m_0}+\langle u_n|W|u'\rangle=\frac{\hbar^2}{2m_0}-\sum_{m\ne n}\frac{|W_{mn}|^2}{E_m-E_n}.$$

**Student:** That is for the full Hamiltonian. What about my matrix?

**Lecturer:** The same steps apply to $K^{(N)}$, with the sum stopped at $m=N$. The terms $E_n$, $A_1$ and $\hbar^2/2m_0$ agree, and so do the summands with $m\le N$. Subtract the two expansions: the sum over $m>N$ remains, with a positive sign. That is claim 2.

For claim 3, the definition of the mass says $A_2=\hbar^2/2m_n$. Multiply the formula for $A_2$ by $2m_0/\hbar^2$:

$$\frac{m_0}{m_n}=1-\sum_{m\ne n}f_{mn}.$$

Move the strengths with $m\le N$ to the other side, and $R_N$ takes the form I gave.

## Second derivation: add one state at a time

**Student:** Can you get there without trial functions and without a perturbation series?

**Lecturer:** Yes, with a secular equation. Fix a finite set of $M$ plane waves $e^{i\mathbf G\cdot\mathbf r}$ and let $H(\mathbf k)$ now mean its $M\times M$ matrix in that set. The momentum operator is diagonal there, so the expansion in $\mathbf q$ keeps its form. The eigenvectors at $\mathbf k_0$ supply $E_m$ and $\mathbf p_{mn}$ for $m\le M$. At $N=M$ the k·p matrix is the full matrix in another basis.

Go from $N$ to $N+1$. Diagonalise $K^{(N)}$ and abbreviate its eigenvalues as $\varepsilon_i$. The new state has diagonal element $h$ and couples to eigenvector $i$ with strength $\beta_i$. If all $\beta_i\ne0$ and all $\varepsilon_i$ differ, the new eigenvalues $x$ are the roots of

$$\varphi(x)=h-x-\sum_{i=1}^{N}\frac{|\beta_i|^2}{\varepsilon_i-x}=0 .$$

Its slope is

$$\varphi'(x)=-1-\sum_i\frac{|\beta_i|^2}{(\varepsilon_i-x)^2}<0 .$$

**Student:** How does a slope order the levels?

**Lecturer:** Follow $\varphi$ from left to right. It comes down from $+\infty$ at $x\to-\infty$ and reaches $-\infty$ just below $\varepsilon_1$, so one root lies below $\varepsilon_1$. Just above each pole it restarts at $+\infty$, and it falls to $-\infty$ before the next pole. One root therefore lies in each gap, and one lies above $\varepsilon_N$. So the $n$th new root lies below the $n$th old level:

$$\varepsilon_n^{(N+1)}<\varepsilon_n^{(N)} .$$

If some $\beta_i$ vanishes or two $\varepsilon_i$ coincide, approach that matrix through matrices without the coincidence. Eigenvalues are continuous in the matrix elements, so the inequality survives with $\le$. Repeat until $N=M$, and claim 1 follows for the plane-wave Hamiltonian.

**Student:** And the size?

**Lecturer:** Take the root $x$ that tends to $E_n$ as $q\to0$, and let $d=\varepsilon_n-x$ be the drop. Multiply $\varphi(x)=0$ by $d$ and sort the terms:

$$d\,\Big[h-x-\sum_{i\ne n}\frac{|\beta_i|^2}{\varepsilon_i-x}\Big]=|\beta_n|^2 .$$

For small $q$ every $\beta_i$ is of order $q$. Because $E_n$ is nondegenerate, the denominators $\varepsilon_i-x$ stay away from zero, and eigenvector $n$ of $K^{(N)}$ differs from $u_n$ by order $q$. The bracket is thus $E_{N+1}-E_n+O(q)$, while $\beta_n=(\hbar/m_0)\mathbf q\cdot\mathbf p_{N+1,n}+O(q^2)$. So

$$d=\Big(\frac{\hbar}{m_0}\Big)^2\frac{|\mathbf q\cdot\mathbf p_{N+1,n}|^2}{E_{N+1}-E_n}+O(q^3).$$

Add the drops from $N+1$ up to $M$. Their sum is claim 2.

**Student:** You still owe me the sum of the strengths.

**Lecturer:** The formula for $d$ needed $E_{N+1}\ne E_n$, not $E_{N+1}>E_n$. So start with state $n$ alone, whose energy is

$$E_n+\frac{\hbar}{m_0}\mathbf q\cdot\mathbf p_{nn}+\frac{\hbar^2q^2}{2m_0},$$

and add all the others in any order. States below $n$ give a negative $d$ and push the level up. The $q^2$ coefficient at the end must be $\hbar^2/2m_n$, so

$$\frac{\hbar^2}{2m_n}=\frac{\hbar^2}{2m_0}\Big(1-\sum_{m\ne n}f_{mn}\Big).$$

This gives claim 3 again.

## A chain to try it on

**Student:** Show me numbers where I can check both sides.

**Lecturer:** Take a model chain with reciprocal lattice vector $G$, energy unit $W_0=\hbar^2G^2/2m_0$ and potential $2vW_0\cos Gx$, with an assumed $v=0.5$. Keep five plane waves $e^{ijGx}$, $j=-2,\dots,2$. In units of $W_0$ the matrix has $(k/G+j)^2$ on the diagonal and $v$ beside it. Expand about an assumed $k_0=0.2\,G$ and go a distance $q=0.1\,G$. For the second level:

| $N$ | $(\varepsilon_2^{(N)}-E_2)/W_0$ | leading term $(q/G)^2R_N$ |
|---|---|---|
| 2 | 0.00823 | 0.0106 |
| 3 | 5.42 × 10⁻⁴ | 4.88 × 10⁻⁴ |
| 4 | 2.69 × 10⁻⁶ | 7.95 × 10⁻⁶ |
| 5 | 0 | 0 |

The errors are positive and fall with $N$.

**Student:** Could I save effort by throwing out the deepest state instead of the highest ones?

**Lecturer:** Then you lose the bound on the level you want. Drop the lowest of the five states and keep the other four. The state that starts as level 2 now has energy $0.6648\,W_0$, below the full second level at $0.6736\,W_0$. A missing state below $n$ has $E_m-E_n<0$, so it enters the leading error with a negative sign.

## Back to ZnO

**Student:** Now my coarse mesh.

**Lecturer:** Treat the conduction-band edge as a model: a single minimum at $\Gamma$, nondegenerate apart from spin, with an isotropic mass. These are assumptions. For the mass take $m_n=0.24\,m_0$ (compiled by Karazhanov, 2005). The strengths at the band edge then add up to

$$1-\frac{m_0}{m_n}=−3.17.$$

**Student:** A negative total? And the missing part is supposed to be positive?

**Lecturer:** Both hold. States below the edge contribute negative strengths, and your basis contains all of them. What is missing lies above. Suppose your basis leaves $R_N=0.5$, an assumed value taken equal in all directions. The included strengths then add up to $-3.67$, which overshoots the total on the negative side.

Use a $\Gamma$-centred mesh with $6\times6\times4$ divisions, and assign each $\mathbf k$ to its nearest mesh point. The region around $\Gamma$ is a hexagonal prism. With $n_a$ divisions in the plane and $n_c$ along the axis, its corners lie at

$$q_{\max}=\sqrt{\Big(\frac{4\pi}{3an_a}\Big)^2+\Big(\frac{\pi}{cn_c}\Big)^2}.$$

With $a=3.25$ Å and $c=5.207$ Å (listed by arXiv:1206.3780), $q_{\max}=0.262$ Å$^{-1}$. The leading error there is

$$\frac{\hbar^2q_{\max}^2}{2m_0}R_N=131\ \text{meV}.$$

Doubling all the divisions halves $q_{\max}$ and divides this term by four.

**Student:** What does that do to the density of states?

**Lecturer:** At $\Gamma$ itself the error is zero, so the band edge stays in place. The curvature is too large: the interpolated mass $m^{(N)}$ obeys

$$\frac{m_0}{m^{(N)}}=\frac{m_0}{m_n}+R_N,$$

which gives $m^{(N)}=0.214\,m_0$. For a parabolic isotropic band, the density of states at a given energy above the edge is proportional to the mass to the power $3/2$. As the energy approaches the edge, the interpolated density divided by the model's full one tends to

$$\Big(\frac{m^{(N)}}{m_n}\Big)^{3/2}=0.844.$$

You would come out low by 16 percent.

**Student:** A finer mesh would cure that, wouldn't it?

**Lecturer:** Not at the edge. The ratio contains $R_N$ but no mesh spacing, because the states next to the edge are interpolated from $\Gamma$ on any $\Gamma$-centred mesh. A larger $N$ lowers $R_N$ as soon as an added state has nonzero strength.

**Student:** Can I say anything away from the edge, where the leading term isn't enough?

**Lecturer:** Yes, from claim 1. Every interpolated level lies at or above its true partner. So at each $\mathbf k$, the number of interpolated levels below a chosen energy cannot exceed the number of true ones. Summed over $\mathbf k$, your integrated density of states is a lower bound. And if two mesh points both supply a value for the same $n$ and $\mathbf k$, both are upper bounds, so the lower value is the closer one.

## What each route assumes

**Student:** If both routes end in the same place, what separates them?

**Lecturer:** Their premises.

| | Trial functions and series | One state at a time |
|---|---|---|
| Hamiltonian | local, periodic, bounded $V$; all cell-periodic functions | the same form in a fixed set of $M$ plane waves |
| Bound | complete eigenfunctions, spectrum bounded below | falling secular function, continuity of eigenvalues |
| Leading error | $E_n$ nondegenerate, level analytic in $q$ | $E_n$ nondegenerate, $q\to0$ in the secular equation |
| "Full" energies | those of the differential operator | those of the $M\times M$ matrix |

Both routes take the lowest $N$ states at $\mathbf k_0$, and in both $\mathbf q$ enters through $\mathbf q\cdot\boldsymbol\pi$ and $q^2$ alone. The bound holds for every $\mathbf q$; the error formula is the leading term as $q\to0$.